# Thermal reactivation of hydrogen-passivated aluminium and boron acceptors in SiC

## Problem

Hydrogen bound next to an acceptor in p-type SiC removes its electrical activity. Heating restores it by

\[
(\mathrm{A\text{–}H})\rightarrow \mathrm{A}^-+\mathrm{H}^+ .
\]

Take dissociation energies \(E_{\rm Al}=1.6\) eV and \(E_{\rm B}=2.5\) eV, and the same attempt frequency \(\nu_0=10^{13}\ \mathrm{s^{-1}}\) for both complexes. Here \(E\) is the full barrier from the bound complex to separated ions.

(a) If freed hydrogen never returns, how do the two reactivation times compare at the same temperature?

(b) Which temperature reactivates 99 % of each acceptor in 30 min, and what happens to boron during the aluminium anneal?

(c) Freed hydrogen can be caught again. How much does this change the answers for an epitaxial layer of thickness \(L=1\ \mu\mathrm m\) with \(N=10^{17}\ \mathrm{cm^{-3}}\) acceptors, of which 10 % are passivated? Aluminium and boron are in separate layers. The surface removes all hydrogen that reaches it, and the back face is blocked.

For (c), use relative permittivity 9.7, acceptor levels 0.2 eV (Al) and 0.3 eV (B) above the valence edge, and a hole density-of-states mass of one electron mass. These are rough values for 4H-SiC.

## First estimate by scaling

A complex makes \(\nu_0t\) attempts in time \(t\), each succeeding with probability of order \(e^{-E/kT}\). Reactivation therefore needs \(\nu_0t\,e^{-E/kT}\sim1\), or

\[
kT\sim\frac{E}{\ln(\nu_0t)} .
\]

For \(t=1800\) s the logarithm is \(\ln(1.8\times10^{16})=37.4\). With \(k=8.617\times10^{-5}\) eV/K this gives about 496 K for aluminium and 775 K for boron. At 496 K, \(kT=0.0427\) eV, and the 0.9 eV difference in barriers makes boron slower by roughly \(e^{0.9/0.0427}\approx1.4\times10^9\).

For retrapping, let \(R\) be the distance at which the Coulomb attraction between H⁺ and A⁻ equals \(kT\). At 496 K it is about 3.5 nm. Hydrogen with diffusivity \(D\) needs a time of order \(L^2/D\) to leave the layer, and meets acceptors at a rate of order \(RDN\). The number of recaptures is then of order

\[
RNL^2\approx(3.5\ \mathrm{nm})(10^{-4}\ \mathrm{nm^{-3}})(10^6\ \mathrm{nm^2})=350 .
\]

The diffusivity cancels. The one-way assumption is thus far from safe in this layer. Replacing \(t\) by \(t/350\) in the logarithm raises the aluminium estimate to about 588 K.

## Solution without retrapping

**Rate of one complex.** Consider a classical particle of mass \(m\) in a one-dimensional well \(V(x)\), with \(V=0\) at the bottom and one exit barrier of height \(E\). Assume thermal equilibrium in the well and no immediate return over the barrier. The outward velocity, averaged over all particles with inward movers counted as zero, is

\[
\frac{\int_0^\infty v\,e^{-mv^2/2kT}dv}{\int_{-\infty}^{\infty}e^{-mv^2/2kT}dv}
=\frac{kT/m}{\sqrt{2\pi kT/m}}
=\sqrt{\frac{kT}{2\pi m}} .
\]

The probability density at the barrier top is \(e^{-E/kT}/\int e^{-V/kT}dx\). For \(kT\ll E\) the integral comes from the bottom of the well, where \(V=\tfrac12m\omega^2x^2\), and equals \(\sqrt{2\pi kT/m\omega^2}\). The escape rate is the product

\[
\nu=\sqrt{\frac{kT}{2\pi m}}\sqrt{\frac{m\omega^2}{2\pi kT}}\,e^{-E/kT}
=\frac{\omega}{2\pi}e^{-E/kT}=\nu_0e^{-E/kT}.
\]

As a test, the flux was integrated numerically for a proton in \(V=E\sin^2(\pi x/a)\), with \(a\) chosen to give the stated \(\nu_0\). At the anneal temperatures found below, the rate is 0.71 % below the harmonic formula for both barriers. This test is classical. For a proton \(\hbar\omega/kT\) is 0.93 and 0.59 at these temperatures, and quantized levels plus tunnelling put the rate about 7 % (Al) and 2 % (B) above the harmonic formula. In the real crystal \(\nu_0\) and \(E\) are effective parameters; the calculation shows where the assumed form comes from.

**Decay and ratio.** If each of \(n\) complexes breaks at rate \(\nu\) and none forms again, \(dn/dt=-\nu n\), so

\[
n(t)=n_0e^{-t/\tau},\qquad \tau=\frac{1}{\nu}=\frac{e^{E/kT}}{\nu_0}.
\]

A reactivated fraction \(f\) means \(e^{-t/\tau}=1-f\), hence \(t_f=\tau\ln[1/(1-f)]\). At the same \(T\) and \(f\), both the logarithm and \(\nu_0\) cancel from the ratio of times:

\[
\frac{t_{f,\rm B}}{t_{f,\rm Al}}=\frac{\tau_{\rm B}}{\tau_{\rm Al}}
=\exp\!\left(\frac{E_{\rm B}-E_{\rm Al}}{kT}\right).
\]

This answers (a). The ratio falls steeply on heating:

| \(T\) (K) | \(\tau_{\rm Al}\) (s) | \(\tau_{\rm B}\) (s) | ratio |
|---|---|---|---|
| 450 | \(8.3\times10^4\) | \(1.0\times10^{15}\) | \(1.2\times10^{10}\) |
| 600 | 2.8 | \(1.0\times10^8\) | \(3.6\times10^7\) |
| 800 | \(1.2\times10^{-3}\) | \(5.6\times10^2\) | \(4.7\times10^5\) |

**Anneal temperatures.** For \(f=0.99\), \(\ln100=4.605\), so the required time constant is \(\tau_*=1800/4.605=390.9\) s. Taking the logarithm of \(\nu_0\tau_*=e^{E/kT}\) gives

\[
T=\frac{E}{k\ln(\nu_0\tau_*)},\qquad \ln(\nu_0\tau_*)=35.90 .
\]

Thus \(T_{\rm Al}=1.6/(8.617\times10^{-5}\times35.90)=517\) K (244 °C) and \(T_{\rm B}=808\) K (535 °C). The logarithm is common, so \(T_{\rm B}/T_{\rm Al}=E_{\rm B}/E_{\rm Al}=1.5625\) for any equal target time and fraction.

At 517 K, \(kT=0.0446\) eV and the time ratio is \(5.9\times10^8\). The boron time constant is \(2.3\times10^{11}\) s, about 7000 years. During the 30 min aluminium anneal only a fraction \(8\times10^{-9}\) of the boron complexes breaks. This answers (b) in the one-way model.

## Solution with retrapping

**Capture coefficient.** The attraction between H⁺ and A⁻ has energy \(-kTR/r\), where

\[
R=\frac{e^2}{4\pi\epsilon_0\epsilon_rkT}.
\]

The inward force is \(kTR/r^2\) and the mobility per unit force is \(D/kT\), so the inward drift speed is \(DR/r^2\). For a steady hydrogen density \(u(r)\), the total inward current is

\[
I=4\pi r^2D\left(\frac{du}{dr}+\frac{R}{r^2}u\right).
\]

Because \(d(-R/r)/dr=R/r^2\), multiplication by \(e^{-R/r}\) makes the bracket a total derivative:

\[
\frac{d}{dr}\left(u\,e^{-R/r}\right)=\frac{I}{4\pi D}\frac{e^{-R/r}}{r^2}.
\]

Integrate from a contact radius \(a\), where \(u=0\), to infinity, where \(u=u_\infty\):

\[
u_\infty=\frac{I}{4\pi DR}\left(1-e^{-R/a}\right).
\]

For \(a\ll R\), the capture coefficient is \(\kappa=I/u_\infty=4\pi RD\). At 517 K, \(R=3.33\) nm. A numerical solution of the capture problem with \(a=0.2\) nm also gives 3.33 nm.

**Ionized acceptors.** Neutral acceptors lack this long-range attraction, and their capture is neglected. This treats the charge state of an acceptor as frozen while H⁺ approaches; the opposite limit is given after the layer results. Let \(p\) be the density of ionized acceptors. Without compensation it equals the hole density. With the Fermi level \(E_F\) and acceptor level \(E_a\) measured upward from the valence edge, and an assumed degeneracy factor 4,

\[
\frac{N-p}{p}=4e^{(E_a-E_F)/kT},\qquad p=N_ve^{-E_F/kT},
\]

where \(N_v=2(2\pi m_hkT/h^2)^{3/2}\) and \(m_h\) is the hole mass. Eliminating \(E_F\) gives

\[
\frac{p^2}{N-p}=\frac{N_v}{4}e^{-E_a/kT}\equiv G,
\qquad p=\frac{2N}{1+\sqrt{1+4N/G}} .
\]

The second form is the positive root of \(p^2+Gp-GN=0\). At 517 K the ionized fraction is 0.70 for aluminium and 0.34 for boron.

**Mean passivated time.** Let \(c(x,t)\) and \(h(x,t)\) be the densities of bound and free hydrogen, with \(x\) measured from the surface. For weak loading, \(p\) is constant and

\[
\frac{\partial c}{\partial t}=-\nu c+\kappa ph,\qquad
\frac{\partial h}{\partial t}=D\frac{\partial^2h}{\partial x^2}+\nu c-\kappa ph .
\]

Initially \(c=c_0\) and \(h=0\); at the faces \(h(0)=0\) and \(h'(L)=0\). Eventually all hydrogen leaves. Define \(C(x)=\int_0^\infty c\,dt\) and \(H(x)=\int_0^\infty h\,dt\). Integrating both equations over time gives

\[
-c_0=-\nu C+\kappa pH,\qquad 0=DH''+\nu C-\kappa pH .
\]

Their sum is \(DH''=-c_0\). With the boundary conditions,

\[
H'=\frac{c_0}{D}(L-x),\qquad
H=\frac{c_0}{D}\left(Lx-\frac{x^2}{2}\right),
\]

and the layer average is

\[
\bar H=\frac{c_0}{D}\left(\frac{L^2}{2}-\frac{L^2}{6}\right)=\frac{c_0L^2}{3D}.
\]

The first integrated equation gives \(C=\tau(c_0+\kappa pH)\). The mean time a hydrogen atom spends bound is therefore

\[
\frac{\bar C}{c_0}=\tau S,\qquad
S=1+\frac{\kappa pL^2}{3D}=1+\frac{4\pi}{3}RpL^2 .
\]

The time spent free, \(L^2/(3D)\), is additional. It stays below 10 % of \(\tau_*\) if \(D\) exceeds \(8.5\times10^{-11}\ \mathrm{cm^2/s}\).

Time integration of the two equations with \(4\pi RpL^2=12\), for which the formula gives \(S=5\), returned 5.001 for both \(D\tau/L^2=2\) and 50. With 10 % of the acceptors initially passivated, all free acceptors being ionized in this test, it returned 4.81. The reduction arises because passivated acceptors cannot capture. The values of \(S\) below are weak-loading values; in the actual layer the 10 % loading lowers them by 4 to 5 % at the final anneal temperatures, or by 6 to 7 % if the built-in field of the resulting hole gradient is included.

**The layer.** For aluminium at 517 K,

\[
S\approx1+\frac{4\pi}{3}(3.33)(0.696\times10^{-4})(10^6)\approx970 .
\]

The mean passivated time is then 4.4 days instead of 391 s. For boron \(S\approx470\), because fewer acceptors are ionized. The ratio of mean times becomes \(5.9\times10^8\times469/973=2.8\times10^8\): half the one-way value, and still enormous. The factor one half depends on the frozen charge state. In real SiC holes are likely exchanged much faster than hydrogen crosses \(R\), and a nearby H⁺ favours the ionized state. With \(\phi=p/N\), the averaged attraction is then \(-kT\ln(1-\phi+\phi e^{R/r})\), and the same integration as above replaces \(p\) in \(S\) by \(N(1-\phi)/(-\ln\phi)\). This gives \(S\approx1170\) for aluminium, 850 for boron and a ratio of \(4.3\times10^8\). At the higher temperatures found next, \(\phi\) is near one and the shift is only about 2 K.

To restore a mean passivated time of 391 s, solve \(\tau(T)S(T)=\tau_*\), or

\[
T=\frac{E}{k[\ln(\nu_0\tau_*)-\ln S(T)]}.
\]

This gives 640 K (367 °C) for aluminium and 987 K (714 °C) for boron. Their ratio is 1.543 rather than 1.5625, because \(S\) is 969 for aluminium and 675 for boron at these temperatures. Equal mean time does not give 99 % reactivation in 30 min, since the decay with retrapping is not a single exponential. For \(S\gg1\) the slowest diffusion mode has weight \(8/\pi^2\) and time constant \((12/\pi^2)\tau S\), so about 1.8 % remains bound after 30 min; reaching 99 % needs about 3 K more for aluminium and 5 K more for boron. These figures assume that the free time is negligible, which depends on \(D\) at the anneal temperature. For aluminium near 640 K, \(D=8\times10^{-11}\ \mathrm{cm^2/s}\) leaves 2.4 % bound. With \(D=5\times10^{-12}\ \mathrm{cm^2/s}\) and a 0.9 eV migration barrier, 7 % stays bound and 99 % needs about 665 K. During a 30 min anneal at 640 K boron stays passivated, with a smaller margin than at 517 K: the ratio of mean times is \(8\times10^6\), a fraction \(4\times10^{-4}\) of the boron complexes breaks, and about \(10^{-5}\) of their hydrogen leaves the layer.

## Comparison and limits

The scaling temperatures without retrapping, 496 and 775 K, are 4 % below the solutions, because the estimate asks for one time constant in 30 min and the problem asks for 4.605. The exponential magnifies this small error: the time ratio at the aluminium anneal is overestimated by a factor of 2.4. The recapture estimate of 350 is low by a factor of 2.8, chiefly because it omits \(4\pi/3\); incomplete ionization partly offsets this. The estimate of 588 K lacks both this factor 2.8 and the factor 4.605, the latter being the larger error. Both enter through a logarithm, so the estimate is only 8 % below 640 K.

For real epitaxial layers, the thickness and doping used here are plausible round values. With flat bands, retrapping raises the required temperatures by about 120 K for aluminium and 180 K for boron. The one-way law needs \(S-1\ll1\); at this doping and 517 K, \(S\) already reaches 2 in an aluminium layer 32 nm thick. This thickness is only indicative: it is close to the 24 nm spacing of ionized acceptors, and a band bending of 0.1 eV would deplete such a layer. An imperfect surface sink would lengthen the times further. Hole screening, with a length of 18.5 nm against \(R=3.33\) nm, weakens capture by about 13 %, or 15 % if re-ionizing acceptors shorten the length to 16 nm. Electric fields and compensation are not treated, so 640 and 987 K are flat-band values. This limit is serious: a surface depletion layer in p-type material repels H⁺ from the sink. If hydrogen stays H⁺, a band bending of 0.3 eV raises \(S\) for aluminium at 517 K about thirteenfold and its anneal temperature to about 670 K; 0.5 eV raises it to about 730 K and 1 eV to about 900 K. For boron the three values are about 1010, 1050 and 1210 K. At 1 eV the added shift exceeds the flat-band retrapping shift.

The input parameters matter too. A change of 0.1 eV in one barrier changes its time at 517 K by a factor of 9.4. Lowering the common \(\nu_0\) tenfold raises the one-way temperatures to 553 and 863 K without changing the time ratio at fixed temperature; a tenfold difference between the two attempt frequencies would change that ratio tenfold. Neither change removes the separation of many orders of magnitude at 517 K.

## Table of computed values

```
Dissociation energies Al, B: 1.6, 2.5 eV
Attempt frequency: 1e+13 1/s
Hold time: 1800 s; reactivated fraction: 0.99
ln(1/(1-f)): 4.605; required tau: 390.9 s
ln(nu0*tau): 35.90
Al anneal temperature, no retrapping: 517.2 K = 244 C
B anneal temperature, no retrapping: 808.1 K = 535 C
Temperature ratio B/Al: 1.5625
kT at Al anneal: 0.04457 eV
tau_B/tau_Al at Al anneal: 5.895e+08
tau_B at Al anneal: 2.304e+11 s = 7307 years
B fraction reactivated in Al anneal: 7.81e-09
tau_Al at B anneal: 9.53e-04 s
450 K: tau_Al 8.303e+04 s, tau_B 9.972e+14 s, ratio 1.201e+10
600 K: tau_Al 2.750e+00 s, tau_B 9.979e+07 s, ratio 3.628e+07
800 K: tau_Al 1.201e-03 s, tau_B 5.614e+02 s, ratio 4.675e+05
Anneal T for nu0 = 1e+12 1/s: Al 552.6 K, B 863.4 K
Anneal T for nu0 = 1e+14 1/s: Al 486.0 K, B 759.4 K
Factor in tau for 0.1 eV at Al anneal: 9.43
Flux test, rate excess: Al -0.71 %, B -0.71 %
Layer: 1000 nm, acceptors 1e+17 1/cm3, passivated 10 %
Permittivity 9.7; levels Al 0.2, B 0.3 eV; hole mass 1.0 m_e
Capture radius at Al anneal: 3.33 nm; numerical 3.33 nm
Al at 517.2 K: ionized fraction 0.696, retrapping factor S 973
B at 517.2 K: ionized fraction 0.335, retrapping factor S 469
Al mean passivated time with retrapping at 517.2 K: 3.80e+05 s = 4.4 days
B/Al ratio of these mean times: 2.84e+08
Al temperature with retrapping, same mean time: 640 K = 367 C, S there 969
B temperature with retrapping, same mean time: 987 K = 714 C, S there 675
Their ratio B/Al: 1.543
Al layer thickness for S = 2 at 517.2 K: 32 nm
Hole screening length, Al layer at 517.2 K: 18.5 nm
D for free time = 10 % of required tau: 8.5e-11 cm2/s
Layer test S: formula 5.000, numerical 5.001 and 5.001, with 10 % loading 4.808
```
